Negative optical mass from ordinary Drude carriers and a forgotten oscillator

**Question**

I have the infrared dielectric function of a doped semiconductor film and want the frequency-dependent scattering rate and optical mass from the extended Drude formula. Suppose the mass comes out negative over part of the spectrum, while the scattering rate stays positive and the two pass a Kramers-Kronig test. Must the carriers then be exotic? Or could ordinary electrons do this if I had left something bound, such as a phonon, in the data? If so, where would the negative range lie, and how would I recognise it?

**Answer**

The carriers need not be exotic. The sign of the optical mass is the sign of the reactive part of the total current, and a bound charge below its resonance can reverse it.

**What the inversion measures**

I use fields varying as exp(-iωt). Let n be the free-carrier density and m_c the band conductivity mass, and define

ω_p² = n e²/(ε₀ m_c).

The inversion writes the conductivity σ = σ₁ + iσ₂ in terms of an apparent rate 1/τ(ω) and a mass ratio r(ω), the optical mass divided by m_c:

σ = ε₀ω_p² / (1/τ - iωr).

Taking the reciprocal gives

1/τ - iωr = ε₀ω_p²/σ = ε₀ω_p² (σ₁ - iσ₂)/|σ|².

The real and imaginary parts are

1/τ = ε₀ω_p² σ₁/|σ|²,
r = ε₀ω_p² σ₂/(ω|σ|²).

A passive film absorbs power, so σ₁ > 0 and the rate is positive, as long as no absorbing term has been subtracted in excess. Passivity does not fix the sign of σ₂. If φ is the phase of σ, a field cos ωt drives a current proportional to cos(ωt - φ). Negative r therefore means that the current leads the field, as in a capacitor.

Let χ = χ₁ + iχ₂ be the susceptibility left after the subtractions made so far. The current is the time derivative of the polarization, so σ = -iωε₀χ. Hence σ₁ = ε₀ωχ₂, σ₂ = -ε₀ωχ₁, and

r = -ω_p² χ₁/(ω²|χ|²),
1/τ = ω_p² χ₂/(ω|χ|²).

The mass is negative when χ₁ > 0.

**Two ordinary charges**

Free carriers with positive mass and a constant scattering rate Γ obey

dJ/dt = -ΓJ + ε₀ω_p²E.

Bound charges with positive mass, resonance ω₀, damping γ and strength Ω² > 0 have a polarization P that obeys

d²P/dt² + γ dP/dt + ω₀²P = ε₀Ω²E.

Replacing d/dt by -iω and adding the currents J and -iωP gives

σ/ε₀ = ω_p²/(Γ - iω) - iωΩ²/(ω₀² - ω² - iγω).

Since χ = iσ/(ε₀ω), its real part is

χ₁ = -ω_p²/(ω² + Γ²) + Ω²(ω₀² - ω²)/[(ω₀² - ω²)² + γ²ω²].

The free charge contributes a negative term. The bound charge contributes a positive one below ω₀, where its restoring force outweighs its inertia.

Put x = ω². Multiplying χ₁ > 0 by the positive denominators gives

Ω²(ω₀² - x)(x + Γ²) > ω_p²[(ω₀² - x)² + γ²x].

For x ≥ ω₀² the left side is not positive and the right side is, so the negative range lies below ω₀. The two sides expand to

left: Ω²[ω₀²Γ² + (ω₀² - Γ²)x - x²],
right: ω_p²[ω₀⁴ - (2ω₀² - γ²)x + x²].

Subtracting left from right turns the condition into

Ax² - Bx + C < 0,
A = ω_p² + Ω²,
B = Ω²(ω₀² - Γ²) + ω_p²(2ω₀² - γ²),
C = ω₀²(ω_p²ω₀² - Ω²Γ²).

If C < 0, there is one positive root and the mass is negative from zero frequency up to it. If C > 0, a window requires two positive roots, so B > 0 and B² > 4AC. Only B contains γ, and setting B = 2√(AC) gives the damping at which the window closes:

γ_c² = 2ω₀² + [Ω²(ω₀² - Γ²) - 2√(AC)]/ω_p².

For a sharp oscillator, drop the γ² term in the inequality and divide by ω₀² - x > 0. Then Ω²(x + Γ²) > ω_p²(ω₀² - x), so the lower edge is

x_low = (ω_p²ω₀² - Ω²Γ²)/(ω_p² + Ω²).

For the upper edge, put x = ω₀² - d with d small. To leading order the equality reads Ω²d(ω₀² + Γ²) = ω_p²γ²ω₀², hence

d = ω_p²γ²ω₀²/[Ω²(ω₀² + Γ²)].

This is second order in γ, so the upper edge stays close to the resonance.

**Numbers for a doped SiC film**

Take n-type cubic SiC at 300 K with rough typical parameters: 10¹⁹ free electrons per cm³, mobility μ = 70 cm²/Vs, and transverse and longitudinal optical phonons at 99 and 120 meV. The phonon damping is 1.5 meV and the electronic background is ε∞ = 6.5. The background is subtracted but the phonon is forgotten. Frequencies and rates are quoted as energies.

With valley masses 0.70 (longitudinal) and 0.25 (transverse) in units of the electron mass, the cubic average is

m_c = 3/(1/0.70 + 2/0.25) = 0.318.

This gives ω_p = 208.2 meV, and Γ = e/(m_cμ) gives 52.0 meV. The undamped lattice function ε∞ + Ω²/(ω₀² - ω²) must vanish at the longitudinal phonon, so

Ω² = 6.5 × (120² - 99²) meV² = (172.9 meV)².

The sharp-oscillator formula puts the lower edge at 68.5 meV, and the full quadratic gives the same value to this precision. The false negative-mass window is 68.5 to 99.0 meV, or 553 to 798 cm⁻¹. It would close if the phonon damping reached 39.6 meV with the other parameters fixed.

At 85 meV the susceptibilities are

carriers: -4.366 + 2.670i,
phonon: 11.576 + 0.573i,
total: 7.211 + 3.242i.

Therefore

r = -(208.2² × 7.211)/[85² × (7.211² + 3.242²)] = -0.69.

The carrier current alone lags the field by 59°, while the total current leads it by 66°. The apparent rate is 26 meV, half the true one. On a fine energy grid the lowest mass ratio is -1.00, at 78.6 meV. At 97 meV it is only -0.06, because the large phonon susceptibility enters the denominator as |χ|².

**Outside the window**

The forgotten phonon also distorts positive masses. At low frequency,

σ/ε₀ ≈ ω_p²/Γ + iω(ω_p²/Γ² - Ω²/ω₀²).

Inserting this into the formula for r gives

r(0) = 1 - Ω²Γ²/(ω₀²ω_p²) = 0.81.

Far above both resonance and damping, σ/ε₀ ≈ i(ω_p² + Ω²)/ω, so

r(∞) = ω_p²/(ω_p² + Ω²) = 0.59.

Here "infinity" still means below the electronic transitions. The carriers' true ratio is 1 throughout this model.

**Why Kramers-Kronig does not help**

Write the bound term as Ω²/(γ - iω + iω₀²/ω). For ω in the upper half-plane the real part of this denominator is positive, as is that of Γ - iω. The total σ therefore has a positive real part there and no zeros, and 1/σ is analytic. At high frequency 1/τ tends to a constant 1/τ∞. The function

R = 1/τ - 1/τ∞ - iω[r - r(∞)]

is then analytic in the upper half-plane and vanishes at infinity. Its real part is even in ω, so the Kramers-Kronig relation is

Im R(ω) = -(2ω/π) P∫₀^∞ Re R(x)/(x² - ω²) dx.

Since Im R = -ω[r - r(∞)],

r(ω) = r(∞) + (2/π) P∫₀^∞ [1/τ(x) - 1/τ∞]/(x² - ω²) dx.

Numerical quadrature of the apparent rate gives -0.69 at 85 meV, the value found directly. The false pair is causal, so passing this test does not show that the response comes from carriers alone.

**Removing the oscillator**

Subtract the complete complex phonon term, with parameters taken from an undoped film if doping has not changed them. What remains is ω_p²/(Γ - iω), which inverts to r = 1 and 1/τ = Γ.

Subtracting only the static phonon value Ω²/ω₀² = 3.05 is not equivalent. With damping neglected it leaves

Ω²/(ω₀² - ω²) - Ω²/ω₀² = (Ω²/ω₀²) ω²/(ω₀² - ω²),

which is small only for ω ≪ ω₀. At 10 meV this correction improves r from 0.811 to 0.998. At 85 meV it gives -0.90, further from 1 than before.

Near resonance even the full subtraction is delicate. If 5% of the phonon strength remains, replacing Ω² by 0.05Ω² in the quadratic gives a false window from 97.2 to 98.7 meV. An error in the phonon energy can also put a false negative range above the resonance. If doping lowers that energy by 0.5 meV and the undoped term is subtracted, the mass comes out negative from about 94 to 98 meV and again from about 100 to 103 meV. This error gives itself away. From about 99 to 103 meV more absorption is removed than the film has, so the apparent rate is negative too. The remaining σ also has a zero in the upper half-plane, so the Kramers-Kronig relation above no longer holds.

Forgetting the electronic background as well adds ε∞ - 1 = 5.5 to χ₁. The mass is then negative from 44 to 99 meV and again above 136 meV, for as long as the background can be treated as constant.

A doping series offers a further clue. With mobility, mass and phonon held fixed, raising the density to 3 × 10¹⁹ cm⁻³ moves the lower edge to 86.4 meV, while the upper edge remains at 99.0 meV. If the mobility falls to 50 cm²/Vs at the higher density, the lower edge moves only to about 84 meV, and the upper edge still stays in place. An edge pinned to a known phonon supports the phonon explanation, though it does not prove it.

**How far a real film departs from this**

The parameters are meant to be representative of heavily doped cubic SiC, not a fit to a sample. In a real film, impurity scattering depends on carrier energy. A relaxation time proportional to energy^(3/2), the law for weakly screened impurities, averaged over the Fermi-Dirac distribution at the same DC mobility, moves the lower edge from 68.5 to 62 meV. The carriers alone then give r between 1.08 and 1.77 from 1 to 300 meV. Screening is strong at this density and weakens the energy dependence: a screened (Brooks-Herring) rate puts the edge near 67 meV and keeps r below 1.2.

Both estimates are quasi-classical, which is strained here, because an 85 meV photon carries about 3 kT and Γ is twice kT. A rough quantum estimate for weak scattering by statically screened impurities, in which the rate falls with photon energy, moves the edge the other way, to about 75 meV, and puts the carriers' own r at roughly 0.5 to 0.8 between 30 and 97 meV. Static screening is itself doubtful here, because the screened plasma energy (about 70 to 80 meV) lies in this range. With frequency-dependent screening the same estimate gives an edge near 65 meV and r close to 1 up to about 70 meV. The lower edge is therefore uncertain by roughly 10 meV, and a correct subtraction may return a positive ratio well away from 1.

Within the constant-rate model, halving the scattering rate for motion along the heavy valley axis moves the edge to 69.7 meV if the mobility is allowed to rise. If all rates are then rescaled to restore the mobility, the edge is at 67.6 meV. Leaving 0.3 of ε∞ unsubtracted moves it to 67.4 meV. Free carriers are themselves an assumption: the rough Mott criterion n^(1/3)a = 0.25, with a the effective-mass Bohr radius of a donor, gives 4 × 10¹⁸ cm⁻³, less than a factor of three below the chosen density. Donors bound more deeply than the effective-mass model predicts would raise this estimate. The film's dielectric function is also taken as correctly extracted, so errors in thickness or substrate optics are not included.

**If the mass stays negative after subtraction**

In a uniform film, a spread of ordinary Drude rates cannot be the cause. Each component with positive weight w_i contributes ωw_i/(ω² + Γ_i²) to σ₂/ε₀, which is positive.

The Drude-Smith formula, often fitted to such data, can also give a negative sign. It assumes that carriers tend to be thrown back at the first collision after the field acts, but keep no memory of their direction at later ones:

σ = σ_D z(1 + cz), z = 1/(1 - iωτ_s),

where σ_D > 0, τ_s is a scattering time and -1 ≤ c ≤ 0. With y = ωτ_s, Im z = y/(1 + y²) and Im z² = 2y/(1 + y²)², so

σ₂ = σ_D [y/(1 + y²)] [1 + 2c/(1 + y²)].

This is negative for y² < -2c - 1, which requires c < -1/2. For c = -0.8 it happens below ωτ_s = 0.77, with no separate oscillator and no negative band mass.

The restriction to the first collision matters. If every collision reversed the velocity with the same average c, the series z(1 + cz + c²z² + ...) would sum to 1/(1 - c - iωτ_s). That is a Drude response with the larger rate (1 - c)/τ_s, and its σ₂ is positive. In a steady state, however, carriers collide all the time and no collision is marked as the first. The formula is therefore best used as a fit, and a good fit does not establish this mechanism.

The structure of the film can be a physical cause. In ordinary Drude grains separated by insulating material, charge collects at the grain boundaries and pulls the carriers back, much as a spring would. A negative value that survives subtraction therefore calls for a model of the carrier motion and of the film's structure before it is read as a property of the band.
